\section*{Choosing the Order and Damping for Kernel Polynomial Dangling-Bond Spectra}

\section{The physical question}

Where crystalline silicon meets its oxide, some silicon atoms are left with three bonds and one unpaired orbital. At a Si(111)/SiO$_2$ interface these dangling bonds are called P$_b$ centres. Strain and the disordered oxide spread their levels. Two that lie close together also exchange an electron, which splits their levels. A calculated spectrum should show both effects, but a polynomial method adds a width of its own and may produce negative densities. The user must choose a number of moments $N$, a damping kernel and an energy window. What do these settings do to the spectrum?

Take one orthonormal orbital per dangling bond and the real symmetric matrix
\begin{equation}
H_{ii}=\varepsilon_i,\qquad
H_{ij}=-t_0\,e^{-(r_{ij}-d)/\lambda}\quad(i\ne j),
\end{equation}
where $d$ is the smallest site distance, $t_0$ the coupling at that distance and $\lambda$ its decay length. Energies are measured from the mean of the distribution of $\varepsilon_i$. This is a one-electron model; repulsion is sized at the end.

\section{What the moments represent}

Let $H$ have $D$ levels $E_k$ inside a window $(-a,a)$. Write $x=E/a=\cos\phi$ and $E_k/a=x_k=\cos\phi_k$, with angles between $0$ and $\pi$. The density per unit angle, normalized to one, is
\begin{equation}
p(\phi)=\frac1D\sum_k\delta(\phi-\phi_k)
=\frac1\pi\Big[\mu_0+2\sum_{n\ge1}\mu_n\cos n\phi\Big],
\end{equation}
a cosine series with coefficients
\begin{equation}
\mu_n=\int_0^\pi p\cos n\phi\,d\phi
=\frac1D\sum_k\cos n\phi_k=\frac1D\,\mathrm{Tr}\,T_n(H/a).
\end{equation}
Here $T_n(\cos\phi)=\cos n\phi$ is the Chebyshev polynomial. The identity $\cos(n+1)\phi+\cos(n-1)\phi=2\cos\phi\cos n\phi$ gives $T_{n+1}=2xT_n-T_{n-1}$, with $T_0=1$ and $T_1=x$. Moments therefore need repeated products of $H$ with vectors, and no diagonalization. Since $|dE|=a\sin\phi\,d\phi$, the density per unit energy is $p/(a\sin\phi)$.

A calculation keeps $n=0,\dots,N-1$ and multiplies $\mu_n$ by a factor $g_n$, with $g_0=1$. Using $2\cos n\phi\cos n\phi_k=\cos n(\phi-\phi_k)+\cos n(\phi+\phi_k)$,
\begin{align}
p_N(\phi)&=\frac1D\sum_k\big[K(\phi-\phi_k)+K(\phi+\phi_k)\big],\\
K(\theta)&=\frac1{2\pi}\Big[1+2\sum_{n=1}^{N-1}g_n\cos n\theta\Big].
\end{align}
Each level is replaced by the kernel $K$ and its mirror image.

Without damping, $g_n=1$. Multiplying the bracket by $\sin(\theta/2)$ and using $2\sin(\theta/2)\cos n\theta=\sin(n+\tfrac12)\theta-\sin(n-\tfrac12)\theta$ makes the sum telescope:
\begin{equation}
K_{\rm raw}(\theta)=\frac{\sin[(N-\frac12)\theta]}{2\pi\sin(\theta/2)}.
\end{equation}
This changes sign. At $(N-\frac12)\theta=3\pi/2$ its ratio to the peak value $(2N-1)/2\pi$ tends to $-2/(3\pi)\simeq-0.21$ for large $N$. More moments bring this negative lobe closer to the level, but its relative depth levels off near this value and does not go to zero.

\section{Why Jackson damping is positive}

Build the kernel as a squared modulus with real amplitudes $a_\nu$:
\begin{equation}
K(\theta)=\frac{|S(\theta)|^2}{2\pi A},\quad
S=\sum_{\nu=0}^{N-1}a_\nu e^{i\nu\theta},\quad
A=\sum_{\nu=0}^{N-1}a_\nu^2 .
\end{equation}
Collecting the terms of $|S|^2$ whose indices differ by $n$ gives
\begin{equation}
|S|^2=A+2\sum_{n=1}^{N-1}\cos n\theta\sum_{\nu=0}^{N-1-n}a_\nu a_{\nu+n},
\qquad
g_n=\frac1A\sum_{\nu=0}^{N-1-n}a_\nu a_{\nu+n}.
\end{equation}
Thus $p_N\ge0$ at every energy in the window, for any such amplitudes, and $g_0=1$ preserves the area.

The amplitudes are chosen to make the peak narrow. A suitable measure is $\int_{-\pi}^{\pi}K(1-\cos\theta)\,d\theta=1-g_1$, which is half the mean square angle for a narrow kernel. Maximizing $g_1$ means maximizing $\sum a_\nu a_{\nu+1}/\sum a_\nu^2$. The stationary condition is
\begin{equation}
\tfrac12(a_{\nu-1}+a_{\nu+1})=\Lambda a_\nu,\qquad a_{-1}=a_N=0.
\end{equation}
Set $\alpha=\pi/(N+1)$. The vectors $a_\nu=\sin[(\nu+1)j\alpha]$, $j=1,\dots,N$, satisfy both end conditions and have $\Lambda=\cos j\alpha$. These are $N$ distinct eigenvalues of an $N\times N$ matrix, hence all of them. The largest has $j=1$:
\begin{equation}
a_\nu=\sin[(\nu+1)\alpha],\qquad g_1=\cos\alpha .
\end{equation}
Among kernels of this squared form, and by this measure, none is narrower.

For the remaining factors put $k=\nu+1$ and use the product formula for sines:
\begin{equation}
\sum_{k=1}^{N-n}\sin k\alpha\,\sin(k+n)\alpha
=\tfrac12(N-n)\cos n\alpha-\tfrac12C,
\quad C=\sum_{k=1}^{N-n}\cos(2k+n)\alpha .
\end{equation}
Multiplication of $C$ by $2\sin\alpha$ makes it telescope to $\sin(2N-n+1)\alpha-\sin(n+1)\alpha$. Because $2(N+1)\alpha=2\pi$, the first sine equals $-\sin(n+1)\alpha$. Therefore
\begin{equation}
C=-\frac{\sin(n+1)\alpha}{\sin\alpha}
=-\cos n\alpha-\sin n\alpha\cot\alpha .
\end{equation}
Setting $n=0$ gives $A=(N+1)/2$, and division by $A$ gives the Jackson factors
\begin{equation}
g_n=\frac{(N-n+1)\cos n\alpha+\sin n\alpha\cot\alpha}{N+1}.
\end{equation}
They depend on $N$. Stored moments may be reused at a lower order, but the factors must then be recomputed.

\section{Resolution as a function of order}

For one level at $x_0=\cos\phi_0$, the damped moments are $g_n\cos n\phi_0$. The mean of $x$ is $g_1x_0$. Since $\cos^2\phi=(1+\cos2\phi)/2$,
\begin{equation}
\langle x^2\rangle=\tfrac12\big[1+g_2(2x_0^2-1)\big],
\qquad
\frac{\sigma^2}{a^2}=\frac{1-g_2}{2}+x_0^2(g_2-g_1^2).
\end{equation}
With $\sin2\alpha\cot\alpha=2\cos^2\alpha=1+\cos2\alpha$, the Jackson formula gives $g_2=(N\cos2\alpha+1)/(N+1)$. For $N=2$ this is zero, as it should be when $n=2$ is not kept. Consequently
\begin{align}
\frac{1-g_2}{2}&=\frac{N(1-\cos2\alpha)}{2(N+1)}=\frac{N\sin^2\alpha}{N+1},\\
g_2-g_1^2&=\frac{N(2\cos^2\alpha-1)+1-(N+1)\cos^2\alpha}{N+1}
=-\frac{(N-1)\sin^2\alpha}{N+1}.
\end{align}
Inserting both, for every $N\ge2$,
\begin{equation}
\sigma^2=a^2\sin^2\!\Big(\frac{\pi}{N+1}\Big)
\frac{N(1-x_0^2)+x_0^2}{N+1}.
\label{variance}
\end{equation}

At a fixed energy inside the window the first term in the numerator dominates for large $N$, and
\begin{equation}
\sigma\simeq\frac{\pi a\sqrt{1-x_0^2}}{N}.
\label{rule}
\end{equation}
This is the inverse law. At $|x_0|=1$ only the second term survives, and $\sigma\simeq\pi a/N^{3/2}$. The two terms are comparable when $1-|x_0|$ is about $1/(2N)$. The inverse law is thus asymptotic and belongs to the interior.

The peak shape follows from summing $S$. With $z=e^{i\theta}$ and $s_k=\sin k\alpha$, multiply $S=\sum_{k=1}^Ns_kz^{k-1}$ by $1-2z\cos\alpha+z^2$. The identity $s_{k+1}+s_{k-1}=2s_k\cos\alpha$, with $s_0=s_{N+1}=0$, removes every coefficient except the first and last. Both equal $\sin\alpha$, since $s_N=s_1$:
\begin{equation}
(1-2z\cos\alpha+z^2)S=\sin\alpha\,(1+z^{N+1}).
\end{equation}
The first factor has modulus $2|\cos\theta-\cos\alpha|$, and $|1+z^{N+1}|^2=4\cos^2[(N+1)\theta/2]$. Hence
\begin{equation}
K(\theta)=\frac{\sin^2\alpha\,\cos^2[(N+1)\theta/2]}
{\pi(N+1)(\cos\theta-\cos\alpha)^2}.
\label{closed}
\end{equation}
For large $N$ at fixed $y=(N+1)\theta$, the difference of cosines tends to $(\pi^2-y^2)/[2(N+1)^2]$, so
\begin{equation}
\frac{K(\theta)}{K(0)}\to F(y)=\frac{\cos^2(y/2)}{(1-y^2/\pi^2)^2}.
\end{equation}
Solving $F=\frac12$ numerically gives a full width at half maximum (FWHM) of $7.47$ in $y$, or $7.47\,a\sqrt{1-x_0^2}/(N+1)$ in energy.

Far from a level, (\ref{closed}) falls as $N^{-3}$ at fixed $\theta$, apart from its oscillation. A polynomial of finite order cannot vanish throughout an empty region, so the damped density there is small but generally not zero. Such a tail is not evidence of states.

\section{When does a coupled pair split?}

Two isolated dangling bonds with equal site levels and coupling $-t_0$ have energies $\pm t_0$. Halfway between two equal peaks the density changes from a maximum to a minimum when the curvature of $F$ vanishes at half their separation. Numerically this occurs at $y=3.381$. The weak curvature of $1/\sin\phi$ is neglected here.

For $t_0=0.05$ eV and $a=0.5$ eV, half the separation is $\arcsin0.1=0.10017$ in angle. The estimate is $N=3.3814/0.10017-1\simeq32.8$. Scanning the order and comparing the damped density at zero with that just beside it gives a first dip at $N=33$.

That dip is barely visible. A useful separation puts the midpoint at $y=2\pi$ from each level. There $F=1/9$, so the midpoint has about $2/9$ of the peak height. For a splitting $\Delta\ll a$ near the window centre this requires
\begin{equation}
N+1\simeq\frac{4\pi a}{\Delta},
\label{split}
\end{equation}
or about $63$ for $\Delta=0.1$ eV. The condition assumes equal weights and no disorder.

\section{A disordered interface}

The example places 784 dangling bonds at random on 78\,400 sites of a periodic triangular lattice with $d=0.384$ nm, the Si(111) surface spacing. Their density is $7.83\times10^{12}$ cm$^{-2}$. The parameters are $t_0=0.05$ eV, $\lambda=0.4$ nm and Gaussian site disorder of standard deviation $0.05$ eV. Couplings beyond 3 nm are dropped; in this sample that moves no ordered level by more than $0.03$ meV.

The window must enclose the spectrum. Let $c_i$ be the largest component of an eigenvector in magnitude. From $Ec_i=\sum_jH_{ij}c_j$ follows $|E|\le\sum_j|H_{ij}|$. The largest row sum here is $0.193$ eV, so $a=0.5$ eV is safe. A level outside the window, at $|x|=\cosh u$, would give $|T_n|=\cosh nu$, which grows exponentially and ruins the moments.

The following results use the full trace for one sample. Here $\sigma_0$ is the kernel width at zero energy, $s$ the standard deviation of the whole computed density, and $\rho(0)$ the density at zero energy per dangling bond.
\begin{center}
\begin{tabular}{rrrrr}
$N$ & $\sigma_0$ (meV) & FWHM (meV) & $s$ (meV) & $\rho(0)$ (eV$^{-1}$)\\
32 & 46.8 & 113.6 & 71.5 & 5.54\\
64 & 24.0 & 57.5 & 59.5 & 6.56\\
128 & 12.1 & 29.0 & 55.9 & 6.96\\
256 & 6.1 & 14.5 & 54.9 & 7.33
\end{tabular}
\end{center}
The product of FWHM and $N+1$ is $113.6\times33=3749$ meV at the lowest order and $14.535\times257=3735$ meV at the highest, close to the limit $7.4705\times500=3735$ meV.

The column $s$ separates numerical from physical width. Each level contributes its kernel variance $\sigma_k^2$ about a mean $g_1E_k$, so
\begin{equation}
s^2=\frac1D\sum_k\sigma_k^2+g_1^2\,\mathrm{Var}(E_k).
\end{equation}
The levels themselves, found by diagonalization, have standard deviation $54.6$ meV. Because $\mathrm{Tr}\,H^2=\sum_{ij}H_{ij}^2$, their variance is that of the site levels plus $D^{-1}\sum_{i\ne j}H_{ij}^2$. In numbers, $\sqrt{52.0^2+16.6^2}=54.6$ meV. Site disorder dominates, and 6.9 per cent of the bonds in this sample have a nearest neighbour (the expectation is $1-0.99^6$, or 5.9 per cent). Increasing $N$ removes kernel width but not this physical width.

Over $|E|<0.45$ eV the lowest undamped density is $-0.034$ eV$^{-1}$ at $N=32$ and about $-0.2$ eV$^{-1}$ at $N=256$. The damped minimum is positive, falling from $7.9\times10^{-4}$ to $1.6\times10^{-6}$ eV$^{-1}$. Each doubling of $N$ lowers it by a factor of about eight, as the $N^{-3}$ tail implies. The outermost tenth of the window is excluded because a finite $p_N$ divided by $\sin\phi$ diverges at the edge.

\section{Random vectors and sample size}

For a large matrix the trace is sampled with a vector $r$ of independent entries $\pm1$. The damped density at the energy $a\cos\phi$ is the trace of the symmetric matrix
\begin{equation}
A=\frac{1}{\pi aD\sin\phi}\Big[1+2\sum_{n=1}^{N-1}g_n\cos n\phi\,T_n(H/a)\Big],
\end{equation}
where the first term in the bracket is the unit matrix. One vector estimates this trace by
\begin{equation}
r^{T}Ar=\mathrm{Tr}\,A+2\sum_{i<j}A_{ij}r_ir_j .
\end{equation}
Products $r_ir_j$ for different pairs are uncorrelated, with zero mean and unit variance, so the variance is $4\sum_{i<j}A_{ij}^2=2\sum_{i\ne j}A_{ij}^2$. Positivity survives the sampling: the moments are $\sum_kw_kT_n(x_k)$ with non-negative weights $w_k=|\langle k|r\rangle|^2/D$.

At $E=0$ and $N=128$ this formula gives a one-vector scatter of $0.180$ eV$^{-1}$; 400 vectors show $0.184$ eV$^{-1}$. Twenty independently generated interfaces of the same size, with full traces, scatter by $0.45$ eV$^{-1}$ about a mean of $7.27$ eV$^{-1}$. One vector per interface raises that scatter only to $\sqrt{0.45^2+0.18^2}\simeq0.48$ eV$^{-1}$. Twenty interfaces fix a scatter only to about 16 per cent; a set of 120 gives $0.37$ eV$^{-1}$ about a mean of $7.35$ eV$^{-1}$, and $0.41$ eV$^{-1}$ with one vector each. For an interface average under these conditions, further interfaces are a better use of effort than further vectors. The rise of $\rho(0)$ from $6.96$ to $7.33$ eV$^{-1}$ in the table belongs to one sample. Over 120 interfaces the rise averages $0.20\pm0.03$ eV$^{-1}$ and scatters by $0.3$ eV$^{-1}$, so only about half of it is systematic.

\section{Choosing the settings}

Use Jackson damping when the density must be non-negative. Find a safe bound on the spectrum and keep the window close to it, because (\ref{rule}) makes the required order proportional to $\sqrt{a^2-E_0^2}$ for a level at $E_0$, and so to $a$ near the window centre. Then choose the width from the question asked. To bring $\sigma_0$ below the thermal energy at 300 K, $25.9$ meV, the example needs $N=60$. A window of $0.2$ eV would still enclose this sample and would need only about $\pi\times200/25.9\simeq24$ moments. It is not safe for other samples: Gaussian disorder is unbounded, and about 5 per cent of interfaces of this size have a level beyond $0.2$ eV. The highest level here, at $0.188$ eV, would also lie in the outermost tenth of that window. To separate a pair, use (\ref{split}). An order whose kernel is much narrower than the disorder changes the overall width little: from $N=128$ to $256$, $s$ changes by 1 meV.

\section{What the spectrum means for a real interface}

A density near $10^{13}$ cm$^{-2}$ is a rough upper-range value for an unannealed Si(111)/SiO$_2$ interface; hydrogen annealing lowers it by orders of magnitude. The coupling, decay length and disorder are rough model values. At $N=256$ the model density at zero energy is $7.33\times7.83\times10^{12}\simeq5.7\times10^{13}$ cm$^{-2}$ eV$^{-1}$, counting one orbital state per bond. This is one sample; interfaces of the same size average about $5.9\times10^{13}$ and scatter by about $0.45\times10^{13}$ in these units.

This is not the electrically measured trap density. One reason is that two electrons on one dangling bond repel by roughly $U=0.5$ eV. Consider a neutral pair with equal site levels set to zero. Its one- and three-electron ground energies are $-t_0$ and $U-t_0$. For two electrons, the singlet with one electron on each site couples to the symmetric doubly occupied state by $-2t_0$. The lower eigenvalue of this two-state problem is $\frac12(U-\sqrt{U^2+16t_0^2})$. The charge gap is therefore
\begin{equation}
E_3+E_1-2E_2=\sqrt{U^2+16t_0^2}-2t_0=0.44\ \mathrm{eV},
\end{equation}
against $2t_0=0.10$ eV without repulsion. No kernel setting repairs that difference.

Charged neighbours matter too. With a relative permittivity of $7.8$, the mean of rough values for silicon and oxide, one charge at a distance of $3.6$ nm, the inverse square root of the bond density, shifts a level by about $52$ meV, as much as the assumed disorder. Most randomly placed bonds have a nearer neighbour, whose charge would shift them more. If zero energy lies roughly $0.3$ eV above the valence edge, the lowest computed level, at $-0.15$ eV, remains in the gap. Mixing with the silicon bands is left out and has not been sized. A kernel width of a few meV thus describes the numerical resolution of this model, not the accuracy of a predicted trap level.
